# Why Löwdin charges can depend on how a molecule is oriented: verification in Python

```python
# Scope: basis sets with no Cartesian shells above d (f shells would need weights of their own).
# Result under test: Lowdin populations N_A = tr(Pi_A L), L = X P X, X = S^(1/2), depend
# on molecular orientation with individually normalized Cartesian d functions, and are
# invariant for spherical d, for Cartesian weights xx:xy = 1:sqrt2, and for orthonormalized
# shells. S overlap, P density matrix, Pi_A projector on atom A, q_A = Z_A - N_A (unit e).
# Rotating the nuclei by R gives S' = T^T S T, P' = T^-1 P T^-T, L' = U^T L U with
# U the orthogonal polar factor of X T. w = n_xy/n_xx is the d weight ratio (xx normalized).
# Rate about z: dN_A/dtheta = tr Pi_A [L,K], K_ij = B_ij (x_i-x_j)/(x_i+x_j) in the eigenbasis
# of S (x_i^2 its eigenvalues), B_xx,xy = -B_yy,xy = b = (w-2/w)/2.
# Bound: |dN_A/dtheta| <= 2|b| sqrt(n_d) sqrt(2 W_A), W_A the Wiberg index. a0 = hbar^2/(m e^2).
import itertools
from math import factorial
import numpy as np
from scipy.linalg import polar, block_diag
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants
from pyscf import gto, scf, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
r2, r3 = np.sqrt(2.0), np.sqrt(3.0)

def powers(l):
    return [(a, b, l - a - b) for a in range(l, -1, -1) for b in range(l - a, -1, -1)]

def mono_T(l, R):  # m_mu(R r) = sum_nu m_nu(r) M[nu, mu], by explicit expansion
    pw = powers(l)
    M = np.zeros((len(pw), len(pw)))
    for mu, (a, b, c) in enumerate(pw):
        idx = [0] * a + [1] * b + [2] * c
        for ks in itertools.product(range(3), repeat=l):
            nu = pw.index((ks.count(0), ks.count(1), ks.count(2)))
            M[nu, mu] += np.prod([R[i, k] for i, k in zip(idx, ks)])
    return M

def weighted(M, n): return M * n[None, :] / n[:, None]
def dweights(w): return np.array([1, w, w, 1, w, 1.0])  # xx xy xz yy yz zz
def mpow(S, p):
    s, V = np.linalg.eigh(S)
    return (V * s**p) @ V.T
def defect(T): return np.abs(T.T @ T - np.eye(len(T))).max()
def rotz(t): return np.array([[np.cos(t), -np.sin(t), 0], [np.sin(t), np.cos(t), 0], [0, 0, 1.0]])
def align(u, v):
    ax = np.cross(u, v)
    return Rotation.from_rotvec(ax / np.linalg.norm(ax) * np.arccos(np.dot(u, v))).as_matrix()
nodes, wts = np.polynomial.hermite.hermgauss(12)
def mono_S(l):
    mom = lambda n: np.sum(wts * nodes**n)
    return np.array([[np.prod([mom(i + j) for i, j in zip(p, q)]) for q in powers(l)] for p in powers(l)])
def dfact(n): return 1 if n < 2 else n * dfact(n - 2)

# ---- single shells
Rgen = Rotation.from_rotvec([0.4, -0.9, 0.7]).as_matrix()
for l in (1, 2, 3):
    S0 = mono_S(l); n_ind = np.sqrt(S0[0, 0] / np.diag(S0))
    n_df = np.array([np.prod([dfact(2 * k - 1) for k in p]) ** -0.5 for p in powers(l)])
    assert np.allclose(n_ind, n_df / n_df[0], atol=1e-12)
    n_mul = np.array([np.sqrt(factorial(l) / np.prod([factorial(k) for k in p])) for p in powers(l)])
    M = mono_T(l, Rgen)
    assert np.allclose(M.T @ S0 @ M, S0, atol=1e-12)
    assert defect(weighted(M, n_mul)) < 1e-12
    di = defect(weighted(M, n_ind))
    assert (di < 1e-12) if l == 1 else (di > 1e-2)
    print(f"l={l}: distinct n^2 individual {np.unique(np.round(n_ind**2, 8))}, multinomial {np.unique(np.round(n_mul**2, 8))}")
S2 = mono_S(2) / mono_S(2)[0, 0]
for w, ref in ((r3, [2/3, 2/3, 1, 1, 1, 5/3]), (r2, [2/3] * 5 + [5/3])):
    Sd = S2 * np.outer(dweights(w), dweights(w)); ev = np.linalg.eigvalsh(Sd)
    assert np.allclose(ev, ref, atol=1e-12)
    print(f"w^2={w*w:.0f}: <xx|yy>={Sd[0,3]:.4f}, S_d eigenvalues {np.round(ev, 4)}")
Sd3 = S2 * np.outer(dweights(r3), dweights(r3))
assert defect(mpow(Sd3, .5) @ weighted(mono_T(2, Rgen), dweights(r3)) @ mpow(Sd3, -.5)) < 1e-12
def B_shell(w):
    B = np.zeros((6, 6)); b = (w - 2 / w) / 2
    B[0, 1] = B[1, 0] = b; B[3, 1] = B[1, 3] = -b
    return B
for w in (1.0, r2, r3):
    for t in (0.3, np.pi / 4, 1.1):
        T = weighted(mono_T(2, rotz(t)), dweights(w))
        assert abs((T.T @ T)[0, 0] - (1 - 0.5 * np.sin(2 * t)**2 * (1 - 2 / w**2))) < 1e-12
    G = weighted(mono_T(2, rotz(1e-5)) - mono_T(2, rotz(-1e-5)), dweights(w)) / 2e-5
    assert np.allclose((G + G.T) / 2, B_shell(w), atol=1e-8)
    for Rp in (rotz(np.pi / 2), np.eye(3)[[1, 2, 0]]):
        assert defect(weighted(mono_T(2, Rp), dweights(w))) < 1e-12
    T = weighted(mono_T(2, rotz(np.pi / 4)), dweights(w))
    print(f"w^2={w*w:.0f}: b={(G+G.T)[0,1]/2:.5f} /rad, (T^T T)_xx,xx at 45 deg={(T.T@T)[0,0]:.5f}")
C2S = np.zeros((6, 5))  # xy, yz, z2, xz, x2-y2
C2S[1, 0] = C2S[4, 1] = C2S[2, 3] = 1
C2S[[0, 3, 5], 2] = np.array([-1, -1, 2]) / (2 * r3); C2S[[0, 3], 4] = [0.5, -0.5]
def sph_T(R): return np.linalg.pinv(C2S) @ mono_T(2, R) @ C2S
assert defect(sph_T(Rgen)) < 1e-12

# ---- molecules
def build(sym, xyz, basis, cart):
    return gto.M(atom=[(s, tuple(r)) for s, r in zip(sym, xyz)], unit='Bohr', basis=basis, cart=cart, verbose=0)
def shells(mol): return [mol.bas_angular(i) for i in range(mol.nbas) for _ in range(mol.bas_nctr(i))]
def convention(mol, mode):  # chi = chi_raw D
    S = mol.intor('int1e_ovlp'); blocks = []; k = 0
    for l in shells(mol):
        if l == 2 and mol.cart:
            D = np.diag(dweights(r3 if mode == 'shell' else mode)) / np.sqrt(S[k, k])
            if mode == 'shell': D = D @ mpow(D @ S[k:k+6, k:k+6] @ D, -.5)
        else:
            D = np.eye(2 * l + 1)
        blocks.append(D); k += len(D)
    return block_diag(*blocks)
def full_T(mol, R, w):
    return block_diag(*[mono_T(l, R) if l < 2 else
                        (weighted(mono_T(2, R), dweights(w)) if mol.cart else sph_T(R)) for l in shells(mol)])
def run(sym, xyz, basis, cart):
    mol = build(sym, xyz, basis, cart); mf = scf.RHF(mol); mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-8, 150
    E = mf.kernel(); assert mf.converged
    return mol, E, np.asarray(mf.make_rdm1())
def SP(res, mode):
    D = convention(res[0], mode); Di = np.linalg.inv(D)
    return D.T @ res[0].intor('int1e_ovlp') @ D, Di @ res[2] @ Di.T
def charges(res, mode, mulliken=False):
    S, P = SP(res, mode); X = mpow(S, .5)
    d = np.diag(P @ S) if mulliken else np.diag(X @ P @ X)
    return np.array([res[0].atom_charge(a) - d[p:q].sum() for a, (_, _, p, q) in enumerate(res[0].aoslice_by_atom())])
ex, ez, n111 = np.eye(3)[0], np.eye(3)[2], np.ones(3) / r3
Rco = 2.13; th0 = np.radians(20.0); h = 5e-3
rots = [np.eye(3), rotz(th0), rotz(np.pi / 4), align(ex, n111)]
def co(R, basis, cart, d=Rco): return run(['C', 'O'], [np.zeros(3), d * R @ ex], basis, cart)
a0 = physical_constants['Bohr radius'][0] * 1e10
print(f"CO bond length {Rco} a0 = {Rco*a0:.4f} Angstrom; FD step {h} rad")
print("q_C (e), axis: x | 20 deg | 45 deg | (111) | spread")
def row(label, q):
    print(f"  {label:18s}" + " ".join(f"{v:9.5f}" for v in q) + f" | {np.ptp(q):.2e}")
    return np.ptp(q)
for basis in ('6-31g*', '6-31+g*'):
    cs = [co(R, basis, True) for R in rots]
    assert np.ptp([c[1] for c in cs]) < 1e-8
    print(f"RHF/{basis} Cartesian: nao={cs[0][0].nao}, E={cs[0][1]:.6f} e^2/a0")
    assert row("Mulliken", [charges(c, r3, True)[0] for c in cs]) < 1e-5
    assert row("Lowdin w=sqrt3", [charges(c, r3)[0] for c in cs]) > 1e-4
    assert row("Lowdin w=1", [charges(c, 1.0)[0] for c in cs]) > 1e-4
    assert row("Lowdin w=sqrt2", [charges(c, r2)[0] for c in cs]) < 1e-6
    assert row("Lowdin shell-orth", [charges(c, 'shell')[0] for c in cs]) < 1e-6
    assert abs(charges(cs[0], r2)[0] - charges(cs[0], 'shell')[0]) > 1e-4
    mol = cs[0][0]; nC = mol.aoslice_by_atom()[0, 3]
    S, P = SP(cs[0], r3); X = mpow(S, .5)
    assert np.allclose(np.diag(S), 1, atol=1e-8)
    for R, c in zip(rots, cs):  # fresh integrals and SCF against the transformation laws
        T = full_T(mol, R, r3); Sr, Pr = SP(c, r3); Ti = np.linalg.inv(T)
        assert np.allclose(Sr, T.T @ S @ T, atol=1e-10)
        assert np.allclose(Pr, Ti @ P @ Ti.T, atol=1e-5)
        U = polar(X @ T)[0]; Xr = mpow(Sr, .5)
        assert np.allclose(Xr @ Pr @ Xr, U.T @ X @ P @ X @ U, atol=1e-6)
    S, P = SP(cs[1], r3); s, V = np.linalg.eigh(S); x = np.sqrt(s); X = mpow(S, .5); L = X @ P @ X
    B = block_diag(*[B_shell(r3) if l == 2 else np.zeros((2*l+1, 2*l+1)) for l in shells(mol)])
    fac = (x[:, None] - x[None, :]) / (x[:, None] + x[None, :])
    K = V @ (fac * (V.T @ B @ V)) @ V.T
    rate = np.diag(L @ K - K @ L)[:nC].sum()
    fd = -(charges(co(rotz(th0 + h), basis, True), r3)[0] - charges(co(rotz(th0 - h), basis, True), r3)[0]) / (2 * h)
    assert abs(rate - fd) < 2e-3 * abs(fd) + 1e-5 and abs(fd) > 1e-4
    W = np.sum(L[:nC, nC:]**2); nd = shells(mol).count(2)
    bound = 2 * abs((r3 - 2 / r3) / 2) * np.sqrt(nd) * np.sqrt(2 * W)
    assert abs(fd) <= bound and np.linalg.norm(K) <= np.linalg.norm(B)
    print(f"  20 deg: dN_C/dtheta formula {rate:.6f}, finite diff {fd:.6f} /rad")
    print(f"  s_min={s[0]:.3e}, s_max={s[-1]:.4f}, max factor={np.abs(fac).max():.4f}")
    print(f"  n_d={nd}, W_C={W:.4f}, |B|={np.linalg.norm(B):.4f}, |K|={np.linalg.norm(K):.4f}, bound={bound:.4f} /rad")
    if basis == '6-31g*':
        assert abs(charges(co(rotz(th0 + np.pi/2), basis, True), r3)[0] - charges(cs[1], r3)[0]) < 1e-6
        Ecart = cs[0][1]
ss = [co(R, '6-31g*', False) for R in rots]
print(f"RHF/6-31g* spherical: nao={ss[0][0].nao}, E={ss[0][1]:.6f} e^2/a0")
assert row("Lowdin spherical", [charges(c, None)[0] for c in ss]) < 1e-6 and ss[0][1] > Ecart
for R, c in zip(rots, ss):
    T = full_T(c[0], R, None); S0 = ss[0][0].intor('int1e_ovlp')
    assert np.allclose(c[0].intor('int1e_ovlp'), T.T @ S0 @ T, atol=1e-10)
    assert np.allclose(polar(mpow(S0, .5) @ T)[0], T, atol=1e-9)
off = []
for d in (Rco, 6.0, 30.0):
    mol = build(['C', 'O'], [np.zeros(3), d * ex], '6-31g*', True); D = convention(mol, r3)
    U = polar(mpow(D.T @ mol.intor('int1e_ovlp') @ D, .5) @ full_T(mol, rots[2], r3))[0]
    nC = mol.aoslice_by_atom()[0, 3]; off.append(np.linalg.norm(U[:nC, nC:]))
    print(f"C-O block norm of U (x to 45 deg, w=sqrt3) at R={d} a0: {off[-1]:.3e}")
assert off[0] > 1e-3 and off[0] > off[1] and off[2] < 1e-10

rNH, ang = 1.91, np.radians(107.0)
cb = np.sqrt((2 * np.cos(ang) + 1) / 3); sb = np.sqrt(1 - cb**2)
H = [rNH * np.array([sb * np.cos(p), sb * np.sin(p), -cb]) for p in 2 * np.pi * np.arange(3) / 3]
assert abs(H[0] @ H[1] / rNH**2 - np.cos(ang)) < 1e-12
print(f"NH3 RHF/6-31g*: N-H {rNH} a0 = {rNH*a0:.4f} Angstrom, angle {np.degrees(ang):.1f} deg; q_N, q_H (e)")
def nh3(R, cart): return run(['N', 'H', 'H', 'H'], [np.zeros(3)] + [R @ v for v in H], '6-31g*', cart)
z_c, d_c, z_s = nh3(np.eye(3), True), nh3(align(ez, n111), True), nh3(np.eye(3), False)
out = {}
for lab, res, mode in (("z, w=sqrt3", z_c, r3), ("(111), w=sqrt3", d_c, r3), ("z, w=sqrt2", z_c, r2), ("z, spherical", z_s, None)):
    q = out[lab] = charges(res, mode)
    print(f"  C3 {lab:15s}" + " ".join(f"{v:9.5f}" for v in q) + f" | H spread {np.ptp(q[1:]):.2e}")
q = out["z, w=sqrt3"]
assert abs(q[1] - q[2]) > 1e-5 and abs(q[2] - q[3]) < 1e-6
for lab in ("(111), w=sqrt3", "z, w=sqrt2", "z, spherical"):
    assert np.ptp(out[lab][1:]) < 1e-6
print("success")
```

Printed output:

```
l=1: distinct n^2 individual [1.], multinomial [1.]
l=2: distinct n^2 individual [1. 3.], multinomial [1. 2.]
l=3: distinct n^2 individual [ 1.  5. 15.], multinomial [1. 3. 6.]
w^2=3: <xx|yy>=0.3333, S_d eigenvalues [0.6667 0.6667 1.     1.     1.     1.6667]
w^2=2: <xx|yy>=0.3333, S_d eigenvalues [0.6667 0.6667 0.6667 0.6667 0.6667 1.6667]
w^2=1: b=-0.50000 /rad, (T^T T)_xx,xx at 45 deg=1.50000
w^2=2: b=0.00000 /rad, (T^T T)_xx,xx at 45 deg=1.00000
w^2=3: b=0.28868 /rad, (T^T T)_xx,xx at 45 deg=0.83333
CO bond length 2.13 a0 = 1.1271 Angstrom; FD step 0.005 rad
q_C (e), axis: x | 20 deg | 45 deg | (111) | spread
RHF/6-31g* Cartesian: nao=30, E=-112.737399 e^2/a0
  Mulliken            0.28297   0.28297   0.28297   0.28297 | 1.80e-13
  Lowdin w=sqrt3      0.08269   0.08317   0.08370   0.08409 | 1.39e-03
  Lowdin w=1          0.11164   0.11130   0.11049   0.11020 | 1.44e-03
  Lowdin w=sqrt2      0.09466   0.09466   0.09466   0.09466 | 1.51e-14
  Lowdin shell-orth   0.07398   0.07398   0.07398   0.07398 | 1.15e-14
  20 deg: dN_C/dtheta formula -0.002065, finite diff -0.002065 /rad
  s_min=7.726e-03, s_max=5.2841, max factor=0.9263
  n_d=2, W_C=2.8799, |B|=0.8165, |K|=0.1825, bound=1.9595 /rad
RHF/6-31+g* Cartesian: nao=38, E=-112.741626 e^2/a0
  Mulliken            0.27028   0.27028   0.27028   0.27028 | 1.15e-11
  Lowdin w=sqrt3      0.28360   0.28404   0.28454   0.28489 | 1.28e-03
  Lowdin w=1          0.31145   0.31117   0.31045   0.31019 | 1.26e-03
  Lowdin w=sqrt2      0.29515   0.29515   0.29515   0.29515 | 1.00e-11
  Lowdin shell-orth   0.28383   0.28383   0.28383   0.28383 | 9.86e-12
  20 deg: dN_C/dtheta formula -0.001906, finite diff -0.001906 /rad
  s_min=5.060e-03, s_max=6.3013, max factor=0.9449
  n_d=2, W_C=3.1342, |B|=0.8165, |K|=0.1841, bound=2.0443 /rad
RHF/6-31g* spherical: nao=28, E=-112.736851 e^2/a0
  Lowdin spherical    0.06670   0.06670   0.06670   0.06670 | 4.00e-14
C-O block norm of U (x to 45 deg, w=sqrt3) at R=2.13 a0: 4.944e-02
C-O block norm of U (x to 45 deg, w=sqrt3) at R=6.0 a0: 1.779e-03
C-O block norm of U (x to 45 deg, w=sqrt3) at R=30.0 a0: 0.000e+00
NH3 RHF/6-31g*: N-H 1.91 a0 = 1.0107 Angstrom, angle 107.0 deg; q_N, q_H (e)
  C3 z, w=sqrt3      -0.80747   0.26812   0.26967   0.26967 | H spread 1.55e-03
  C3 (111), w=sqrt3  -0.80901   0.26967   0.26967   0.26967 | H spread 4.00e-15
  C3 z, w=sqrt2      -0.79886   0.26629   0.26629   0.26629 | H spread 1.22e-15
  C3 z, spherical    -0.70090   0.23363   0.23363   0.23363 | H spread 4.33e-15
success
```
